# The Berry-Connection Term in Wannier-Interpolated Velocities: verification in Python

```python
"""Wannier-interpolated velocity, tested on a one-dimensional model metal.

Result under test (atomic units):  v(k) = dH/dk + i [H(k), A(k)]
  H(k) = sum_R exp(ikR) <0n|H|Rm>   interpolated Hamiltonian
  A(k) = sum_R exp(ikR) <0n|x|Rm>   Berry connection of the Wannier gauge
  v(k) = matrix of i[H, x] between the Wannier-gauge Bloch states
The 'bare' velocity is dH/dk alone.  The reference is a plane-wave solution
at k points that are not on the mesh used to build the Wannier functions.
"""
import numpy as np
from scipy.constants import physical_constants as pc

HARTREE = pc["Hartree energy in eV"][0]
BOHR = pc["Bohr radius"][0] * 1e10
VEL = HARTREE * BOHR                       # hbar*v: atomic units to eV angstrom
VEL_SI = pc["atomic unit of velocity"][0]

period_A, V1_eV, V2_eV, V3_eV = 4.0, 5.0, 5.0, 1.0
a = period_A / BOHR
G = 2 * np.pi / a
V1, V2, V3 = (v / HARTREE for v in (V1_eV, V2_eV, V3_eV))
M = 10
m_index = np.arange(-M, M + 1)
size = len(m_index)
c2 = V2 / 2 + V3 / 2j                      # Fourier coefficient at +2G
POT = (-V1 / 2 * (np.eye(size, k=1) + np.eye(size, k=-1))
       + c2 * np.eye(size, k=-2) + np.conj(c2) * np.eye(size, k=2))
sigma = a / 6                              # width of the trial Gaussians


def bloch(k, strength=0.0):
    """Plane-wave H_k and dH_k/dk; strength adds a separable nonlocal term."""
    q = k + G * m_index
    beta = np.exp(-q**2 / 2)
    dbeta = -q * beta
    h = np.diag(q**2 / 2) + POT + strength * np.outer(beta, beta)
    dh = np.diag(q) + strength * (np.outer(dbeta, beta) + np.outer(beta, dbeta))
    return h, dh


def frame(k, strength=0.0, third=False):
    """Smooth orthonormal frame: trial orbitals projected on the chosen space.

    third=True adds one state that is not an eigenstate (disentangled space).
    """
    q = k + G * m_index
    g = np.exp(-(q * sigma)**2 / 2)
    trial = [g + 0j, -1j * np.sqrt(2) * q * sigma * g]
    space = np.linalg.eigh(bloch(k, strength)[0])[1][:, :2]
    if third:
        extra = g * np.exp(-1j * q * a / 2)
        trial.append(extra)
        t = extra - space @ (space.conj().T @ extra)
        space = np.column_stack([space, t / np.linalg.norm(t)])
    proj = space @ (space.conj().T @ np.array(trial).T)
    left, sing, right = np.linalg.svd(proj, full_matrices=False)
    assert sing.min() > 0.02               # projection must not be singular
    return left @ right


def dag(x):
    return x.conj().T


def build(N, overlaps=False):
    """H(R) and x(R) from N mesh points (N odd)."""
    R = np.arange(N) - N // 2
    ks = G * R / N
    frames = [frame(k) for k in ks]
    Hk = np.array([dag(C) @ bloch(k)[0] @ C for k, C in zip(ks, frames)])
    fourier = np.exp(-1j * np.outer(R * a, ks)) / N
    HR = np.einsum("rk,kij->rij", fourier, Hk)
    if overlaps:                           # central differences in k
        b = G / N
        Ak = np.array([1j * dag(C) @ (frame(k + b) - frame(k - b)) / (2 * b)
                       for k, C in zip(ks, frames)])
        return R, HR, np.einsum("rk,kij->rij", fourier, Ak)
    P = 48                                 # grid points per cell
    dx = a / P
    x = (np.arange(N * P) - N * P // 2) * dx
    w = sum(np.exp(1j * np.outer(x, k + G * m_index)) @ C
            for k, C in zip(ks, frames)) / (N * np.sqrt(a))
    assert np.abs(dx * dag(w) @ w - np.eye(2)).max() < 1e-9
    left = dag(w * x[:, None]) * dx
    AR = np.array([left @ np.roll(w, r * P, axis=0) for r in R])
    return R, HR, AR


def interpolate(k, data, s=(0.0, 0.0)):
    """H, dH/dk and A at any k, with phases exp(ik(R + s_m - s_n))."""
    R, HR, AR = data
    s = np.array(s)
    d = R[:, None, None] * a + s[None, None, :] - s[None, :, None]
    ph = np.exp(1j * k * d)
    return ((ph * HR).sum(0), (1j * d * ph * HR).sum(0),
            (ph * AR).sum(0) - np.diag(s))


def band_parts(k, data, s=(0.0, 0.0)):
    """Energies, bare velocity and Berry term between energy eigenstates."""
    H, dH, A = interpolate(k, data, s)
    E, U = np.linalg.eigh(H)
    return E, dag(U) @ dH @ U, dag(U) @ (1j * (H @ A - A @ H)) @ U


def reference(k):
    h, dh = bloch(k)
    E, C = np.linalg.eigh(h)
    return E, dag(C) @ dh @ C


# Full matrices, phases included, at k points off the mesh
test_k = np.array([0.123, 0.2, 0.3, 0.447]) * G


def matrix_error(data):
    err = 0.0
    for k in test_k:
        C = frame(k)
        H, dH, A = interpolate(k, data)
        exact = dag(C) @ bloch(k)[1] @ C
        err = max(err, np.abs(dH + 1j * (H @ A - A @ H) - exact).max())
    return err


meshes = (11, 21, 61)
tables = {N: build(N) for N in meshes}
errors = [matrix_error(tables[N]) for N in meshes]
assert errors[1] < errors[0] / 10 and errors[2] < 1e-6
data = tables[61]
fd_meshes = (41, 81)
fd_errors = [matrix_error(build(N, overlaps=True)) for N in fd_meshes]
fd_ratio = fd_errors[0] / fd_errors[1]
assert 3.5 < fd_ratio < 4.3                # second order in mesh spacing

# Worked point: split of the interband element, and band velocities
k0 = 0.2 * G
E, bare, berry = band_parts(k0, data)
total = bare + berry
E_ref, v_ref = reference(k0)
assert np.abs(E - E_ref[:2]).max() < 1e-6
assert abs(abs(total[0, 1]) - abs(v_ref[0, 1])) < 1e-6
assert np.abs(np.diag(bare) - np.diag(v_ref)[:2]).max() < 1e-6
assert abs(bare[0, 1] - total[0, 1]) > 0.05 * abs(total[0, 1])
step = 1e-4
slope = (reference(k0 + step)[0] - reference(k0 - step)[0])[:2] / (2 * step)
assert np.abs(slope - np.diag(bare).real).max() < 1e-6
phase = total[0, 1] / abs(total[0, 1])     # makes the total real and positive
bare12, berry12 = bare[0, 1] / phase, berry[0, 1] / phase

# Interband velocity equals energy difference times interband connection
u1 = np.linalg.eigh(bloch(k0)[0])[1][:, 0]
dipole = sum(abs(np.vdot(u1, np.linalg.eigh(bloch(k0 + t)[0])[1][:, 1]))
             for t in (step, -step)) / (2 * step)
assert abs((E[1] - E[0]) * dipole - abs(total[0, 1])) < 1e-5

# Phase conventions: the total is invariant, the bare part is not
home = int(np.where(data[0] == 0)[0][0])
centres = np.diag(data[2][home]).real
conventions = {"cell phases": (0.0, 0.0), "centre phases": tuple(centres),
               "p function relabelled by one cell": (0.0, -a)}
bare_sizes = {}
for name, s in conventions.items():
    _, b_s, y_s = band_parts(k0, data, s)
    assert abs(abs((b_s + y_s)[0, 1]) - abs(v_ref[0, 1])) < 1e-6
    bare_sizes[name] = abs(b_s[0, 1])
sizes = list(bare_sizes.values())
assert abs(sizes[2] - sizes[0]) > 1e-3
assert abs(sizes[1] - abs(total[0, 1])) > 0.05 * abs(total[0, 1])


def local_velocity(k, strength=0.0, third=False):
    """Formula from k differences of a frame, the operator, and the remainder."""
    C = frame(k, strength, third)
    Cp, Cm = (frame(k + t, strength, third) for t in (step, -step))
    h, dh = bloch(k, strength)
    hp, hm = (bloch(k + t, strength)[0] for t in (step, -step))
    dC = (Cp - Cm) / (2 * step)
    H = dag(C) @ h @ C
    dH = (dag(Cp) @ hp @ Cp - dag(Cm) @ hm @ Cm) / (2 * step)
    A = 1j * dag(C) @ dC
    F = dag(C) @ h @ (dC - C @ (dag(C) @ dC))
    U = np.linalg.eigh(H)[1]
    p = dag(C) @ np.diag(k + G * m_index) @ C
    parts = (dH + 1j * (H @ A - A @ H), dag(C) @ dh @ C, -(F + dag(F)), p)
    return [dag(U) @ X @ U for X in parts]


# Nonlocal potential: the formula gives i[H,x], not the momentum
form, oper, _, mom = local_velocity(k0, strength=2.0 / HARTREE)
nonlocal_error = np.abs(form - oper).max()
nonlocal_gap = np.abs(form - mom).max()
assert nonlocal_error < 1e-5 and nonlocal_gap > 1e-3

# Disentangled space: valid between exact eigenstates, remainder elsewhere
form, oper, rest, _ = local_velocity(k0, third=True)
frozen_error = np.abs((form - oper)[:2, :2]).max()
open_error = np.abs((form - oper)[:, 2]).max()
assert frozen_error < 1e-5 and open_error > 1e-3
assert np.abs(form + rest - oper).max() < 1e-5

# Optical weights per cell, one electron per cell with spin factor two
kF = G / 4
nodes, weights = np.polynomial.legendre.leggauss(32)
W_all = W_ref = W_wan = W_bare = 0.0
for k, wt in zip(kF * nodes, kF * weights):
    Er, vr = reference(k)
    pref = 2 * a / (2 * np.pi) * wt * 2
    W_all += pref * np.sum(np.abs(vr[0, 1:])**2 / (Er[1:] - Er[0]))
    W_ref += pref * abs(vr[0, 1])**2 / (Er[1] - Er[0])
    Ei, b_k, y_k = band_parts(k, data)
    W_wan += pref * abs((b_k + y_k)[0, 1])**2 / (Ei[1] - Ei[0])
    W_bare += pref * abs(b_k[0, 1])**2 / (Ei[1] - Ei[0])
vF = band_parts(kF, data)[1][0, 0].real    # bare diagonal element
drude = 2 * a / (2 * np.pi) * 2 * vF
assert abs(drude + W_all - 1) < 1e-6
assert abs(W_wan - W_ref) < 1e-6
assert abs(W_bare - W_ref) > 0.05 * W_ref

scan = np.array([reference(k)[0][:3] for k in np.linspace(0, G / 2, 101)])
scan *= HARTREE
print(f"period a: {period_A:.1f} angstrom")
print(f"potential amplitudes V1, V2, V3: {V1_eV:.1f} {V2_eV:.1f} {V3_eV:.1f} eV")
print(f"trial Gaussian width: {sigma * BOHR:.4f} angstrom")
for n in range(2):
    print(f"band {n + 1} range: {scan[:, n].min():.4f} to {scan[:, n].max():.4f} eV")
print(f"smallest direct gap, bands 1-2: {(scan[:, 1] - scan[:, 0]).min():.4f} eV")
print(f"smallest direct gap, bands 2-3: {(scan[:, 2] - scan[:, 1]).min():.4f} eV")
print(f"Wannier centres s, p: {centres[0] * BOHR:.4f} {centres[1] * BOHR:.4f} angstrom")
for r in (0, 1, 2):
    A_r, H_r = data[2][home + r], data[1][home + r]
    print(f"<0s|x|Rp>, R={r}a: {A_r[0, 1].real * BOHR:.5f} angstrom")
    print(f"<0s|H|Rp>, R={r}a: {H_r[0, 1].real * HARTREE:.5f} eV")
print(f"worked point k = 0.2 G: {k0 / BOHR:.5f} 1/angstrom")
print(f"energies at k: {E[0] * HARTREE:.4f} {E[1] * HARTREE:.4f} eV")
print(f"band velocities hbar*v11, hbar*v22, bare derivative: "
      f"{bare[0, 0].real * VEL:.5f} {bare[1, 1].real * VEL:.5f} eV angstrom")
print(f"band velocities hbar*v11, hbar*v22, plane waves: "
      f"{v_ref[0, 0].real * VEL:.5f} {v_ref[1, 1].real * VEL:.5f} eV angstrom")
print("interband element hbar*v12, phase chosen so that the total is real:")
print(f"  bare part: {bare12.real * VEL:.5f} {bare12.imag * VEL:+.5f} i eV angstrom")
print(f"  Berry part: {berry12.real * VEL:.5f} {berry12.imag * VEL:+.5f} i eV angstrom")
print(f"  total: {abs(total[0, 1]) * VEL:.5f} eV angstrom")
print(f"  total, converted: {abs(total[0, 1]) * VEL_SI:.4e} m/s")
print(f"  plane-wave modulus: {abs(v_ref[0, 1]) * VEL:.5f} eV angstrom")
print(f"  |bare/total|^2: {abs(bare12 / total[0, 1])**2:.5f}")
print(f"interband dipole |A12| at k: {dipole * BOHR:.5f} angstrom")
for name, value in bare_sizes.items():
    print(f"|bare hbar*v12|, {name}: {value * VEL:.5f} eV angstrom")
for N, e in zip(meshes, errors):
    print(f"largest matrix error, real-space x(R), N={N}: {e * VEL:.2e} eV angstrom")
for N, e in zip(fd_meshes, fd_errors):
    print(f"largest matrix error, overlap A, N={N}: {e * VEL:.2e} eV angstrom")
print(f"overlap error ratio: {fd_ratio:.3f}; "
      f"squared mesh ratio: {(fd_meshes[1] / fd_meshes[0])**2:.3f}")
print(f"nonlocal test, formula minus i[H,x]: {nonlocal_error * VEL:.1e} eV angstrom")
print(f"nonlocal test, formula minus p: {nonlocal_gap * VEL:.4f} eV angstrom")
print(f"disentangled test, error between eigenstates: {frozen_error * VEL:.1e} eV angstrom")
print(f"disentangled test, error with third state: {open_error * VEL:.4f} eV angstrom")
print(f"hbar*v at Fermi point kF = G/4: {vF * VEL:.5f} eV angstrom")
print(f"Drude weight: {drude:.5f} electrons per cell")
print(f"interband weight, all bands: {W_all:.5f} electrons per cell")
print(f"sum of both: {drude + W_all:.7f} electrons per cell")
print(f"weight 1-2, plane waves: {W_ref:.5f} electrons per cell")
print(f"weight 1-2, full Wannier velocity: {W_wan:.5f} electrons per cell")
print(f"weight 1-2, bare derivative: {W_bare:.5f} electrons per cell")
print("tests ok")
```

Running it gives:

```
period a: 4.0 angstrom
potential amplitudes V1, V2, V3: 5.0 5.0 1.0 eV
trial Gaussian width: 0.6667 angstrom
band 1 range: -1.1935 to -0.2769 eV
band 2 range: 3.3682 to 6.5938 eV
smallest direct gap, bands 1-2: 3.6451 eV
smallest direct gap, bands 2-3: 5.8140 eV
Wannier centres s, p: -0.0035 0.1062 angstrom
<0s|x|Rp>, R=0a: 0.81186 angstrom
<0s|H|Rp>, R=0a: 0.11177 eV
<0s|x|Rp>, R=1a: 0.10027 angstrom
<0s|H|Rp>, R=1a: 0.50435 eV
<0s|x|Rp>, R=2a: 0.03308 angstrom
<0s|H|Rp>, R=2a: 0.06383 eV
worked point k = 0.2 G: 0.31416 1/angstrom
energies at k: -0.9429 5.2782 eV
band velocities hbar*v11, hbar*v22, bare derivative: 1.50912 -6.15985 eV angstrom
band velocities hbar*v11, hbar*v22, plane waves: 1.50912 -6.15985 eV angstrom
interband element hbar*v12, phase chosen so that the total is real:
  bare part: -1.56219 +0.40545 i eV angstrom
  Berry part: 4.97250 -0.40545 i eV angstrom
  total: 3.41032 eV angstrom
  total, converted: 5.1812e+05 m/s
  plane-wave modulus: 3.41032 eV angstrom
  |bare/total|^2: 0.22397
interband dipole |A12| at k: 0.54819 angstrom
|bare hbar*v12|, cell phases: 1.61394 eV angstrom
|bare hbar*v12|, centre phases: 1.60658 eV angstrom
|bare hbar*v12|, p function relabelled by one cell: 4.69147 eV angstrom
largest matrix error, real-space x(R), N=11: 2.44e-02 eV angstrom
largest matrix error, real-space x(R), N=21: 1.15e-04 eV angstrom
largest matrix error, real-space x(R), N=61: 1.04e-11 eV angstrom
largest matrix error, overlap A, N=41: 4.03e-03 eV angstrom
largest matrix error, overlap A, N=81: 1.04e-03 eV angstrom
overlap error ratio: 3.890; squared mesh ratio: 3.903
nonlocal test, formula minus i[H,x]: 6.9e-07 eV angstrom
nonlocal test, formula minus p: 0.7691 eV angstrom
disentangled test, error between eigenstates: 7.0e-07 eV angstrom
disentangled test, error with third state: 7.9820 eV angstrom
hbar*v at Fermi point kF = G/4: 1.74496 eV angstrom
Drude weight: 0.58314 electrons per cell
interband weight, all bands: 0.41686 electrons per cell
sum of both: 1.0000000 electrons per cell
weight 1-2, plane waves: 0.38250 electrons per cell
weight 1-2, full Wannier velocity: 0.38250 electrons per cell
weight 1-2, bare derivative: 0.52690 electrons per cell
tests ok
```
